**Thermal filling of an exponential interface-trap tail**

The program tests N = N₀ x/sin x for traps of density D_c exp[(E − E_c)/E_t], where x = πkT/E_t, kT < E_t and N₀ is the zero-temperature trapped density at the same Fermi level. It asserts that direct energy integrals reproduce this factor at four ratios kT/E_t, and that a numerical contour integral gives the expected residue. Further assertions cover the tail that ends at the band edge, the degeneracy factor, the trap capacitance, the Fermi-level shift and the feedback at fixed gate voltage. For rough In2O3 transistor parameters at 300 K, the factor is 1.195 and the trapped density rises from 1.31×10¹¹ to 1.57×10¹¹ cm⁻². Ending the tail at the band edge removes 0.2 % of that density at 300 K and 4.3 % at 450 K, with the Fermi level held 0.20 eV below the edge. At fixed gate voltage the increase over N₀ is 14 % instead of 19 %. The output also shows that 99.5 % of the trapped charge lies too deep to be emitted within 1 ns.

## Program and output

```python
# Result under test: an exponential interface-trap tail
#   D(E) = Dc exp((E - Ec)/Et),  filled by Fermi occupation at temperature T,
# holds N = N0 * x/sin(x) electrons per area, x = pi kT/Et, for kT < Et, where
# N0 = Dc Et exp(-delta/Et) is the zero-temperature value, delta = Ec - EF.
# Energies are in eV and measured from Ec = 0; trap densities are per cm^2.
# The tail is infinite unless limits are given. Example: rough In2O3 transistor.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, lambertw

q = sc.e
kB = sc.k / q                      # eV/K
Dc, Et, delta = 2e13, 0.080, 0.20  # cm^-2 eV^-1, eV, eV
T = 300.0
gap, mass_ratio, eps_r = 2.8, 0.2, 9.0   # rough In2O3 values
channel, oxide, eps_ox = 10e-9, 10e-9, 9.0
sigma = 1e-16                      # rough capture cross-section, cm^2


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def integrate(fun, a, b):
    return quad(fun, a, b, epsabs=0, epsrel=1e-10, limit=400)[0]


def occupied(E, kT, tail, depth, g=1.0):
    return Dc * np.exp(E / tail) * expit(-(E + depth) / kT + np.log(g))


def trapped(kT, tail, depth, low=None, high=None, g=1.0):
    """Direct energy integral of trap density times occupation."""
    if low is None:
        low = -depth - 45 * tail
    if high is None:
        high = -depth + 45 / (1 / kT - 1 / tail)
    middle = min(max(-depth, low), high)
    total = 0.0
    for a, b in ((low, middle), (middle, high)):
        if b > a:
            total += integrate(lambda E: occupied(E, kT, tail, depth, g), a, b)
    return total


def step_filled(tail, depth):
    return integrate(lambda E: Dc * np.exp(E / tail), -depth - 45 * tail, -depth)


def factor(t):
    return np.pi * t / np.sin(np.pi * t)


def cut_formula(kT, tail, depth):
    t, w = kT / tail, depth / kT
    n = np.arange(1, 80)
    lost = Dc * kT * np.sum((-1.0) ** (n - 1) * np.exp(-n * w) / (n - t))
    return Dc * tail * np.exp(-depth / tail) * factor(t) - lost


# Main factor, from direct integrals at several ratios kT/Et
for t in (0.05, 0.3, 0.6, 0.9):
    assert close(trapped(t * Et, Et, delta) / step_filled(Et, delta), factor(t), 1e-7)
    window = integrate(lambda u: expit(u) * expit(-u) * np.exp(t * u), -45, 0)
    window += integrate(lambda u: expit(u) * expit(-u) * np.exp(t * u),
                        0, 45 / (1 - t))
    assert close(window, factor(t), 1e-7)
assert close(step_filled(Et, delta), Dc * Et * np.exp(-delta / Et), 1e-8)

# Residue of the integrand inside a rectangle of height 2 pi
t_test = mp.mpf("0.3")
corners = [mp.mpc(-5, 0), mp.mpc(5, 0), mp.mpc(5, 2 * mp.pi),
           mp.mpc(-5, 2 * mp.pi), mp.mpc(-5, 0)]
loop = mp.quad(lambda z: mp.exp(t_test * z) / (1 + mp.exp(z)), corners)
assert abs(loop + 2j * mp.pi * mp.exp(1j * mp.pi * t_test)) < 1e-8

# Low-temperature series from the moments of the thermal window
moment2 = 2 * integrate(lambda u: u**2 * expit(u) * expit(-u), 0, 60)
moment4 = 2 * integrate(lambda u: u**4 * expit(u) * expit(-u), 0, 60)
assert close(moment2 / 2, np.pi**2 / 6, 1e-8)
assert close(moment4 / 24, 7 * np.pi**4 / 360, 1e-8)

# At kT = Et the infinite-tail integral grows linearly with its upper limit
growth = integrate(lambda u: expit(u), 20, 40)
assert close(growth, 20.0, 1e-8)

# Tail ending at Ec, including a tail narrower than kT
for t in (0.323, 0.485, 1.4):
    kT_test = t * Et
    assert close(trapped(kT_test, Et, delta, high=0.0),
                 cut_formula(kT_test, Et, delta), 1e-7)

# Worked example at T
kT = kB * T
t = kT / Et
x = np.pi * t
F = factor(t)
N0 = Dc * Et * np.exp(-delta / Et)
N = N0 * F
assert close(trapped(kT, Et, delta), N, 1e-8)
series2 = 1 + x**2 / 6
series4 = series2 + 7 * x**4 / 360

# Most populated trap energy
peak = kT * np.log(t / (1 - t))
found = minimize_scalar(lambda e: -np.log(occupied(e - delta, kT, Et, delta)),
                        bounds=(-0.2, 0.2), method="bounded",
                        options={"xatol": 1e-9})
assert abs(found.x - peak) < 1e-5

# Trap capacitance and Fermi shift at fixed trapped charge
h = 1e-4
slope = (trapped(kT, Et, delta - h) - trapped(kT, Et, delta + h)) / (2 * h)
assert close(slope, N / Et, 1e-5)
shift = Et * np.log(F)
root = brentq(lambda s: trapped(kT, Et, delta + s) / N0 - 1, 0, 0.1)
assert abs(root - shift) < 1e-8

# Ends of the tail and degeneracy ratio
N_cut = trapped(kT, Et, delta, high=0.0)
upper_loss = 1 - N_cut / N
upper_bound = Dc * kT * np.exp(-delta / kT) / (1 - t) / N
assert 0 < upper_loss < upper_bound
lower_loss = trapped(kT, Et, delta, high=-gap / 2) / N
for g in (0.5, 2.0):
    high_g = -delta + 60 / (1 / kT - 1 / Et)
    assert close(trapped(kT, Et, delta, high=high_g, g=g) / N, g**t, 1e-7)

# Gate feedback at fixed gate voltage
Cox = eps_ox * sc.epsilon_0 / oxide            # F/m^2
volt_per_density = q * 1e4 / Cox               # V per cm^-2
a = volt_per_density * N0 / Et
r_gate = lambertw(a * F * np.exp(a)).real / a
s_gate = brentq(lambda s: volt_per_density * (trapped(kT, Et, delta + s)
                - step_filled(Et, delta)) - s, 0, 0.1)
assert close(trapped(kT, Et, delta + s_gate) / N0, r_gate, 1e-7)
Cit = q * 1e4 * N / Et                         # F/m^2
field = q * N * 1e4 / (eps_ox * sc.epsilon_0)  # V/m

# Free electrons: bulk estimate tested by a density-of-states integral
m = mass_ratio * sc.m_e
Nc = 2 * (m * sc.k * T / (2 * np.pi * sc.hbar**2)) ** 1.5   # m^-3
free_bulk = Nc * np.exp(-delta / kT)
dos = (2 * m / sc.hbar**2) ** 1.5 / (2 * np.pi**2)
free_direct = dos * (sc.k * T) ** 1.5 * integrate(
    lambda y: np.sqrt(y) * expit(-y - delta / kT), 0, 60)
assert close(free_direct, free_bulk, 1e-3)     # Boltzmann approximation
free_sheet = free_bulk * channel * 1e-4        # cm^-2

# Confinement in a hard-wall channel
E1 = (sc.hbar * np.pi / channel) ** 2 / (2 * m * q)
points = 400
dz = channel / (points + 1)
hop = sc.hbar**2 / (2 * m * dz**2) / q
E1_grid = eigh_tridiagonal(np.full(points, 2 * hop), np.full(points - 1, -hop),
                           select="i", select_range=(0, 0))[0][0]
assert close(E1_grid, E1, 1e-4)
anchor_ratio = np.exp(-E1 / Et)
assert close(trapped(kT, Et, delta + E1) / N, anchor_ratio, 1e-7)

# Coulomb energy at the mean spacing of trapped electrons
spacing = 1 / np.sqrt(N * 1e4)
coulomb = q / (4 * np.pi * sc.epsilon_0 * eps_r * spacing)

# Emission times from detailed balance
velocity = np.sqrt(3 * sc.k * T / m) * 100     # cm/s
attempt = sigma * velocity * Nc * 1e-6         # 1/s
capture = sigma * velocity * free_bulk * 1e-6
for depth in (0.1, 0.2, 0.4):
    emission = attempt * np.exp(-depth / kT)
    assert close(capture / (capture + emission), expit((depth - delta) / kT), 1e-9)
tau_fermi = np.exp(delta / kT) / attempt
depth_1s = kT * np.log(attempt * 1.0)
depth_1ns = kT * np.log(attempt * 1e-9)
slow_1s = trapped(kT, Et, delta, high=-depth_1s) / N_cut
slow_1ns = trapped(kT, Et, delta, high=-depth_1ns) / N_cut

print(f"Trap density at band edge Dc = {Dc:.2e} cm^-2 eV^-1")
print(f"Tail energy Et = {Et*1e3:.1f} meV; Ec - EF = {delta:.3f} eV")
print(f"Temperature = {T:.0f} K; kT = {kT*1e3:.3f} meV")
print(f"kT/Et = {t:.4f}; x = {x:.4f}; sin(x) = {np.sin(x):.4f}")
print(f"Factor x/sin(x) = {F:.4f}")
print(f"Series to x^2 = {series2:.4f}; to x^4 = {series4:.4f}")
print(f"Zero-temperature density N0 = {N0:.4e} cm^-2")
print(f"Trapped density N, infinite tail = {N:.4e} cm^-2 = {N*1e4:.4e} m^-2")
print(f"Trapped density, tail ending at Ec = {N_cut:.4e} cm^-2")
print(f"Peak of occupied density relative to EF = {peak*1e3:.2f} meV")
print(f"Fall of EF at fixed trapped charge = {shift*1e3:.2f} meV")
print("Temperature table at fixed Ec - EF:")
for temp in (200, 300, 400, 450):
    kt = kB * temp
    ft = factor(kt / Et)
    nc = trapped(kt, Et, delta, high=0.0)
    print(f"  {temp} K: kT/Et {kt/Et:.4f}, factor {ft:.4f}, "
          f"N {N0*ft:.3e} cm^-2, cut N {nc:.3e} cm^-2, "
          f"loss {100*(1-nc/(N0*ft)):.3f} %")
print(f"Rough In2O3 gap = {gap:.1f} eV; mass = {mass_ratio:.1f} m_e; "
      f"relative permittivity = {eps_r:.0f}")
print(f"Loss from upper end at Ec = {100*upper_loss:.3f} %; "
      f"bound = {100*upper_bound:.3f} %")
print(f"Share below midgap = {100*lower_loss:.2e} %")
print(f"Degeneracy multiplier: g=2 {2**t:.4f}; g=1/2 {0.5**t:.4f}")
print(f"Channel = {channel*1e9:.0f} nm; gate oxide = {oxide*1e9:.0f} nm, "
      f"relative permittivity {eps_ox:.0f}")
print(f"Oxide capacitance = {Cox*100:.4f} uF/cm2")
print(f"Trap capacitance = {Cit*100:.4f} uF/cm2")
print(f"Gate-voltage shift qN/Cox = {volt_per_density*N*1e3:.2f} mV")
print(f"Feedback parameter a = {a:.4f}")
print(f"N/N0 at fixed gate voltage = {r_gate:.4f}")
print(f"Surface-potential drop at fixed gate voltage = {s_gate*1e3:.2f} mV")
print(f"Oxide field of trapped charge = {field*1e-8:.4f} MV/cm")
print(f"Free sheet density, bulk estimate = {free_sheet:.3e} cm^-2")
print(f"Free/trapped density = {free_sheet/N:.3e}")
print(f"Confinement energy = {E1*1e3:.2f} meV")
print(f"N multiplier if tail follows confined edge = {anchor_ratio:.4f}")
print(f"Mean trapped-electron spacing = {spacing*1e9:.2f} nm")
print(f"Coulomb energy at that spacing = {coulomb*1e3:.2f} meV")
print(f"Capture cross-section = {sigma:.1e} cm^2")
print(f"Emission prefactor = {attempt:.3e} s^-1")
print(f"Emission time of trap at EF = {tau_fermi*1e6:.3f} us")
print(f"Depth emitting in 1 s = {depth_1s:.3f} eV; "
      f"charge deeper = {100*slow_1s:.2f} %")
print(f"Depth emitting in 1 ns = {depth_1ns*1e3:.1f} meV; "
      f"charge deeper = {100*slow_1ns:.2f} %")
print("all assertions hold")
```

Running it gives:

```
Trap density at band edge Dc = 2.00e+13 cm^-2 eV^-1
Tail energy Et = 80.0 meV; Ec - EF = 0.200 eV
Temperature = 300 K; kT = 25.852 meV
kT/Et = 0.3231; x = 1.0152; sin(x) = 0.8496
Factor x/sin(x) = 1.1949
Series to x^2 = 1.1718; to x^4 = 1.1924
Zero-temperature density N0 = 1.3134e+11 cm^-2
Trapped density N, infinite tail = 1.5694e+11 cm^-2 = 1.5694e+15 m^-2
Trapped density, tail ending at Ec = 1.5660e+11 cm^-2
Peak of occupied density relative to EF = -19.11 meV
Fall of EF at fixed trapped charge = 14.25 meV
Temperature table at fixed Ec - EF:
  200 K: kT/Et 0.2154, factor 1.0806, N 1.419e+11 cm^-2, cut N 1.419e+11 cm^-2, loss 0.003 %
  300 K: kT/Et 0.3231, factor 1.1949, N 1.569e+11 cm^-2, cut N 1.566e+11 cm^-2, loss 0.213 %
  400 K: kT/Et 0.4309, factor 1.3862, N 1.821e+11 cm^-2, cut N 1.784e+11 cm^-2, loss 2.008 %
  450 K: kT/Et 0.4847, factor 1.5246, N 2.002e+11 cm^-2, cut N 1.916e+11 cm^-2, loss 4.318 %
Rough In2O3 gap = 2.8 eV; mass = 0.2 m_e; relative permittivity = 9
Loss from upper end at Ec = 0.213 %; bound = 0.213 %
Share below midgap = 2.56e-05 %
Degeneracy multiplier: g=2 1.2511; g=1/2 0.7993
Channel = 10 nm; gate oxide = 10 nm, relative permittivity 9
Oxide capacitance = 0.7969 uF/cm2
Trap capacitance = 0.3143 uF/cm2
Gate-voltage shift qN/Cox = 31.55 mV
Feedback parameter a = 0.3301
N/N0 at fixed gate voltage = 1.1407
Surface-potential drop at fixed gate voltage = 3.72 mV
Oxide field of trapped charge = 0.0316 MV/cm
Free sheet density, bulk estimate = 9.801e+08 cm^-2
Free/trapped density = 6.245e-03
Confinement energy = 18.80 meV
N multiplier if tail follows confined edge = 0.7906
Mean trapped-electron spacing = 25.24 nm
Coulomb energy at that spacing = 6.34 meV
Capture cross-section = 1.0e-16 cm^2
Emission prefactor = 5.862e+09 s^-1
Emission time of trap at EF = 0.391 us
Depth emitting in 1 s = 0.581 eV; charge deeper = 0.71 %
Depth emitting in 1 ns = 45.7 meV; charge deeper = 99.51 %
all assertions hold
```
